# Flattening a Conduction Band with Parabolic Grades and a Charge Dipole: a numerical check

```python
# Result under test: a conduction-edge step dEc, graded by two joined parabolas
# of total length L, is made flat by a net charge -e*N in the lower half and
# +e*N in the upper half, with N = 4*eps*dEc/(e^2 L^2).
# Units inside: nm, eV, V, number densities in nm^-3.
# g(x): grade from 0 to 1;  phi: electrostatic potential;
# Ec = dEc*g - phi: conduction edge;  C0 = eps0/e in 1/(V nm);
# n0: bulk electron density;  mu: Fermi level above the flat edge;
# lam: screening length;  masses are in units of the free-electron mass.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

C0 = sc.epsilon_0 / sc.e * 1e-9
TO_CM3 = 1e21
T = 300.0
kT = sc.k * T / sc.e
H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m_e, eV nm^2

# rough typical values, GaAs to AlGaAs with about 20 percent Al
dEc, dEv, L, n0 = 0.16, 0.09, 30.0, 6e-4
eps_lo, eps_hi = 12.9, 12.3
m_lo, m_hi = 0.067, 0.084
gap_lo, breakdown = 1.42, 0.4                       # eV, MV/cm
eps = 0.5 * (eps_lo + eps_hi)
N = 4 * C0 * eps * dEc / L**2


def grade(x):
    t = np.clip(np.asarray(x, float) / L, 0, 1)
    return np.where(t < 0.5, 2 * t**2, 1 - 2 * (1 - t)**2)


def slab_sign(x):
    """-1 in the lower half, +1 in the upper half, mean value at edges."""
    return np.sign(x - L/2) - 0.5*np.sign(x) - 0.5*np.sign(x - L)


# ---------- electrostatics: sum the fields of charge sheets ----------
def sheet_potential(x, density):
    cuts = sorted({0.0, L/2, L, float(min(max(x, 0.0), L))})
    total = 0.0
    for a, b in zip(cuts[:-1], cuts[1:]):
        sign = -1.0 if 0.5*(a + b) < L/2 else 1.0
        total += quad(lambda s: sign * density * abs(x - s), a, b)[0]
    return -total / (2 * C0 * eps)


points = np.linspace(-5, L + 5, 41)


def edge_spread(scale):
    phi = np.array([sheet_potential(p, scale * N) for p in points])
    return np.ptp(dEc * grade(points) - phi)


spread_flat = edge_spread(1.0)
spread_none = edge_spread(0.0)
spread_90 = edge_spread(0.9)
spread_reversed = edge_spread(-1.0)
assert spread_flat < 1e-10
assert abs(spread_none - dEc) < 1e-10
assert abs(spread_90 - 0.1 * dEc) < 1e-10
assert abs(spread_reversed - 2 * dEc) < 1e-10
phi_mid = sheet_potential(L/2, N) - sheet_potential(-5.0, N)
notch_dipole, spike_dipole = -phi_mid, dEc - phi_mid
assert abs(spike_dipole - dEc/2) < 1e-10
assert abs(notch_dipole + dEc/2) < 1e-10
d = 1e-3
peak_field = (sheet_potential(L/2 + d, N) - sheet_potential(L/2 - d, N))/(2*d)
assert abs(peak_field / (2 * dEc / L) - 1) < 1e-3   # finite step d/L
moment = quad(lambda s: -N * s, 0, L/2)[0] + quad(lambda s: N * s, L/2, L)[0]
assert abs(moment / (C0 * eps * dEc) - 1) < 1e-10


# ---------- Fermi-Dirac electrons ----------
def fermi_half(eta):
    """Normalised Fermi integral of order 1/2 and its derivative."""
    y = np.arange(0, 7.5, 0.1)
    occ = 1 / (1 + np.exp(y**2 - np.atleast_1d(eta)[:, None]))
    w = 4 / np.sqrt(np.pi) * 0.1 * y**2
    return occ @ w, (occ * (1 - occ)) @ w


eta_test = 1.3
polylog_value = -mp.re(mp.polylog(mp.mpf(3)/2, -mp.exp(eta_test)))
assert abs(fermi_half(eta_test)[0][0] - float(polylog_value)) < 1e-9


def band_density(m):
    return 2 * (m * kT / (4 * np.pi * H2M))**1.5


Nc = band_density(m_lo)
mu = kT * brentq(lambda s: Nc * fermi_half(s)[0][0] - n0, -10, 10)
dn_dmu = Nc * fermi_half(mu / kT)[1][0] / kT
lam = np.sqrt(C0 * eps / dn_dmu)


def make_grid(h):
    pad = 75.0
    return np.round(h * np.arange(-round(pad/h), round((L + pad)/h) + 1), 8)


def solve_edge(x, bare, donors, eps_x, nc_x):
    """Self-consistent Ec(x); the starting guess is a straight ramp."""
    h = x[1] - x[0]
    eps_x = eps_x * np.ones_like(x)
    link = C0 * 0.5 * (eps_x[1:] + eps_x[:-1]) / h**2
    phi = bare[-1] * np.clip((x + 10) / (L + 20), 0, 1)
    for _ in range(300):
        f, df = fermi_half((mu - bare + phi) / kT)
        res = donors - nc_x * f
        flux = link * np.diff(phi)
        res[:-1] += flux
        res[1:] -= flux
        band = np.zeros((3, len(x)))
        band[0, 1:] = link
        band[2, :-1] = link
        band[1] = -nc_x * df / kT
        band[1, :-1] -= link
        band[1, 1:] -= link
        step = solve_banded((1, 1), band, -res)
        phi = phi + np.clip(step, -0.05, 0.05)
        if np.max(np.abs(step)) < 1e-10:
            return bare - phi
    raise RuntimeError("Poisson iteration did not converge")


def abrupt_extremes(h):
    """Spike and notch of an abrupt, uniformly doped junction."""
    x = make_grid(h)
    bare = dEc * (x > L/2 + h/2)
    j = int(np.argmax(bare > 0))
    edge = solve_edge(x, bare, n0 * np.ones_like(x), eps, Nc)
    phi = bare - edge
    phi_i = 0.5 * (phi[j-1] + phi[j])
    return dEc - phi_i, -phi_i, edge


h = 0.1
x = make_grid(h)
g = grade(x)
ones = np.ones_like(x)
donors = n0 + N * slab_sign(x)
Ec_design = solve_edge(x, dEc * g, donors, eps, Nc)
dev_design = np.max(np.abs(Ec_design))
assert dev_design < 1e-8
Ec_uniform = solve_edge(x, dEc * g, n0 * ones, eps, Nc)
Ec_error = solve_edge(x, dEc * g, n0 + 0.9 * N * slab_sign(x), eps, Nc)
dev_error = np.max(np.abs(Ec_error))
spike, notch, Ec_abrupt = abrupt_extremes(h)
spike_fine = abrupt_extremes(h/2)[0]
x2 = make_grid(h/2)
Ec_uniform_fine = solve_edge(x2, dEc*grade(x2), n0*np.ones_like(x2), eps, Nc)
shift_spike = abs(spike_fine - spike)
shift_ripple = abs(Ec_uniform_fine.max() - Ec_uniform.max())
assert shift_spike < 5e-4 and shift_ripple < 1e-4
assert abs(Ec_uniform[-1]) < 1e-5                   # distant edges align
assert abs(Ec_abrupt[-1]) < 1e-5
assert spike > 2 * Ec_uniform.max() > 0 > Ec_uniform.min()
assert dev_error < 0.1 * dEc                        # electrons screen it

# linear-screening formula, tested on a very small step
a = L / (4 * lam)
ripple_factor = 4*lam**2/L**2 * (1 - 1.5*np.exp(-a) + 0.5*np.exp(-3*a))
tiny = 1e-4
Ec_tiny = solve_edge(x, tiny * g, n0 * ones, eps, Nc)
i_quarter = int(np.argmin(np.abs(x - L/4)))
i_three = int(np.argmin(np.abs(x - 3*L/4)))
assert abs(-Ec_tiny[i_quarter] / (tiny * ripple_factor) - 1) < 5e-3
assert abs(Ec_tiny[i_three] / (tiny * ripple_factor) - 1) < 5e-3

# shortest grade that needs no acceptors, found from the doping sign
L_min = 2 * np.sqrt(C0 * eps * dEc / n0)
L_root = brentq(lambda s: n0 - 4 * C0 * eps * dEc / s**2, 5, 100)
assert abs(L_min - L_root) < 1e-8 and donors.min() > 0

# ---------- varying mass and permittivity ----------
m_x = m_lo + (m_hi - m_lo) * g
eps_x = eps_lo + (eps_hi - eps_lo) * g
Ec_mass = solve_edge(x, dEc * g, donors, eps, band_density(m_x))
Ec_eps = solve_edge(x, dEc * g, donors, eps_x, Nc)
slope = 4 / L**2 * np.clip(np.minimum(x, L - x), 0, None)
curvature = -4 / L**2 * slab_sign(x)
charge = -C0 * dEc * (eps_x * curvature + (eps_hi - eps_lo) * slope**2)
donors_full = band_density(m_x) * fermi_half(mu / kT)[0][0] + charge
Ec_full = solve_edge(x, dEc * g, donors_full, eps_x, band_density(m_x))
dev_mass, dev_eps, dev_full = (np.max(np.abs(e))
                               for e in (Ec_mass, Ec_eps, Ec_full))
assert dev_full < 2e-5                              # mesh error only
assert dev_full < 0.1 * min(dev_mass, dev_eps)


# ---------- transmission through a profile ----------
def transmission(edge, mass, width, energy):
    mass = mass * np.ones_like(edge)
    k = np.sqrt(mass * (energy - edge) / H2M + 0j)
    v = k / mass
    psi, flow = 1.0 + 0j, 1j * v[-1]
    for ki, vi in zip(k[::-1], v[::-1]):
        c, s = np.cos(ki * width), np.sin(ki * width)
        psi, flow = c * psi - s * flow / vi, vi * s * psi + c * flow
    incoming = 0.5 * (psi + flow / (1j * v[0]))
    return (v[-1] / v[0]).real / abs(incoming)**2


barrier = np.zeros(150)
barrier[50:100] = 0.1
kappa = np.sqrt(m_lo * (0.1 - kT) / H2M)
T_exact = 1/(1 + 0.1**2*np.sinh(kappa*50*h)**2/(4*kT*(0.1 - kT)))
assert abs(transmission(barrier, m_lo, h, kT) / T_exact - 1) < 1e-9
T_abrupt = transmission(Ec_abrupt, m_lo, h, kT)
T_uniform = transmission(Ec_uniform, m_lo, h, kT)
T_design = transmission(Ec_design, m_lo, h, kT)
T_full = transmission(Ec_full, m_x, h, kT)
assert abs(T_design - 1) < 1e-6
assert T_abrupt < T_uniform < T_full < 1

# ---------- sizes of neglected effects ----------
coulomb = 1 / (4 * np.pi * C0 * eps)                # e^2/(4 pi eps), eV nm
rms = coulomb * np.sqrt(2 * np.pi * n0 * lam)       # random screened donors
k_integral = quad(lambda q: q**2 / (q**2 + 1)**2, 0, np.inf)[0]
rms_k = np.sqrt(n0 * lam * k_integral / (2*np.pi**2)) / (C0 * eps)
assert abs(rms / rms_k - 1) < 1e-7
transverse = kT * (1 - m_lo / m_hi)
bohr = eps / m_lo * sc.physical_constants["Bohr radius"][0] * 1e9
mott = n0**(1/3) * bohr
nonparabolic = 2 * (1 - m_lo)**2 / gap_lo * 1.5 * kT
phi_design = dEc * g - Ec_design
Ev = -gap_lo - dEv * g - phi_design
valence_step = Ev[0] - Ev[-1]
assert abs(valence_step - (dEc + dEv)) < 1e-7
field_MV = peak_field * 10                          # V/nm to MV/cm
assert field_MV < breakdown and mott > 0.26


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Temperature", T, "K")
show("Thermal energy kT", 1e3*kT, "meV")
show("Conduction step dEc", dEc, "eV")
show("Valence step dEv of the bare junction", dEv, "eV")
show("Grade length L", L, "nm")
show("Relative permittivity, low-edge side", eps_lo)
show("Relative permittivity, high-edge side", eps_hi)
show("Relative permittivity, mean used", eps)
show("Mass, low-edge side", m_lo, "m_e")
show("Mass, high-edge side", m_hi, "m_e")
show("Bulk electron density n0", n0*TO_CM3, "cm^-3")
show("Net charge number density N", N*TO_CM3, "cm^-3")
show("Sheet density N*L/2", N*L/2*1e14, "cm^-2")
show("Peak built-in field", field_MV, "MV/cm")
show("Rough breakdown field, for scale", breakdown, "MV/cm")
show("Donors, lower half", (n0 - N)*TO_CM3, "cm^-3")
show("Donors, upper half", (n0 + N)*TO_CM3, "cm^-3")
show("Shortest L without acceptors", L_min, "nm")
show("Sheet sum: edge spread, full dipole", 1e3*spread_flat, "meV", ".1e")
show("Sheet sum: edge spread, no dipole", 1e3*spread_none, "meV")
show("Sheet sum: edge spread, 0.9 dipole", 1e3*spread_90, "meV")
show("Sheet sum: edge spread, reversed", 1e3*spread_reversed, "meV")
show("Abrupt step plus dipole: spike", 1e3*spike_dipole, "meV")
show("Abrupt step plus dipole: notch", 1e3*notch_dipole, "meV")
show("Band density Nc, low-edge side", Nc*TO_CM3, "cm^-3")
show("Fermi level above flat edge", 1e3*mu, "meV")
show("Screening length", lam, "nm")
show("Designed doping: largest deviation", 1e3*dev_design, "meV", ".1e")
show("N 10% low, screened: deviation", 1e3*dev_error, "meV", ".2f")
show("Grade, uniform doping: maximum", 1e3*Ec_uniform.max(), "meV", ".1f")
show("Grade, uniform doping: minimum", 1e3*Ec_uniform.min(), "meV", ".1f")
show("Linear-screening ripple at L/4", 1e3*dEc*ripple_factor, "meV", ".1f")
show("Abrupt, uniform doping: spike", 1e3*spike, "meV", ".1f")
show("Abrupt, uniform doping: notch", 1e3*notch, "meV", ".1f")
show("Mesh spacing", h, "nm")
show("Shift of spike on halving mesh", 1e3*shift_spike, "meV", ".1e")
show("Shift of ripple on halving mesh", 1e3*shift_ripple, "meV", ".1e")
show("Transmission at kT, abrupt", T_abrupt, "", ".3f")
show("Transmission at kT, grade only", T_uniform, "", ".3f")
show("Reflection at kT, flat, mass graded", 1 - T_full, "", ".1e")
show("Neglected mass change: deviation", 1e3*dev_mass, "meV", ".1f")
show("Neglected eps change: deviation", 1e3*dev_eps, "meV", ".2f")
show("Corrected doping: deviation", 1e3*dev_full, "meV", ".1e")
show("Corrected donors, bulk high side", donors_full[-1]*TO_CM3, "cm^-3")
show("Transverse-energy shift at kT", 1e3*transverse, "meV", ".1f")
show("Random-donor rms potential", 1e3*rms, "meV", ".1f")
show("Nonparabolic mass rise at 1.5 kT", 100*nonparabolic, "%", ".1f")
show("Donor Bohr radius", bohr, "nm", ".1f")
show("Mott measure n0^(1/3)*a (metal > 0.26)", mott, "", ".2f")
show("Valence step after flattening", valence_step, "eV")
print("all assertions hold")
```

Printed output:

```
Temperature: 300 K
Thermal energy kT: 25.85 meV
Conduction step dEc: 0.16 eV
Valence step dEv of the bare junction: 0.09 eV
Grade length L: 30 nm
Relative permittivity, low-edge side: 12.9
Relative permittivity, high-edge side: 12.3
Relative permittivity, mean used: 12.6
Mass, low-edge side: 0.067 m_e
Mass, high-edge side: 0.084 m_e
Bulk electron density n0: 6e+17 cm^-3
Net charge number density N: 4.952e+17 cm^-3
Sheet density N*L/2: 7.427e+11 cm^-2
Peak built-in field: 0.1067 MV/cm
Rough breakdown field, for scale: 0.4 MV/cm
Donors, lower half: 1.048e+17 cm^-3
Donors, upper half: 1.095e+18 cm^-3
Shortest L without acceptors: 27.25 nm
Sheet sum: edge spread, full dipole: 5.6e-14 meV
Sheet sum: edge spread, no dipole: 160 meV
Sheet sum: edge spread, 0.9 dipole: 16 meV
Sheet sum: edge spread, reversed: 320 meV
Abrupt step plus dipole: spike: 80 meV
Abrupt step plus dipole: notch: -80 meV
Band density Nc, low-edge side: 4.352e+17 cm^-3
Fermi level above flat edge: 20.67 meV
Screening length: 6.64 nm
Designed doping: largest deviation: 2.0e-12 meV
N 10% low, screened: deviation: 1.76 meV
Grade, uniform doping: maximum: 19.3 meV
Grade, uniform doping: minimum: -16.0 meV
Linear-screening ripple at L/4: 16.7 meV
Abrupt, uniform doping: spike: 98.7 meV
Abrupt, uniform doping: notch: -61.3 meV
Mesh spacing: 0.1 nm
Shift of spike on halving mesh: 1.4e-03 meV
Shift of ripple on halving mesh: 1.2e-04 meV
Transmission at kT, abrupt: 0.025
Transmission at kT, grade only: 0.845
Reflection at kT, flat, mass graded: 4.5e-07
Neglected mass change: deviation: 12.3 meV
Neglected eps change: deviation: 0.37 meV
Corrected doping: deviation: 5.6e-05 meV
Corrected donors, bulk high side: 8.423e+17 cm^-3
Transverse-energy shift at kT: 5.2 meV
Random-donor rms potential: 18.1 meV
Nonparabolic mass rise at 1.5 kT: 4.8 %
Donor Bohr radius: 10.0 nm
Mott measure n0^(1/3)*a (metal > 0.26): 0.84
Valence step after flattening: 0.25 eV
all assertions hold
```
